SCREW DISLOCATION IN GRADIENT ELASTICITY OF HELMHOLTZ TYPE

Conventions

The dislocation line is the z axis, and r and φ are polar coordinates in the x–y plane. The medium is infinite, isotropic and linear, with shear modulus μ and a gradient length l > 0. The elastic shear strains are e_x = 2ε_xz and e_y = 2ε_yz; they form a plane vector e, which tends to zero far from the line. The stress vector is σ = μe, with components σ_xz and σ_yz. The Burgers vector has length b and points along +z, and its sign is fixed by ∮ e·ds = b for a large counter-clockwise circuit. Repeated indices i, k are summed over x and y, and Δ is the plane Laplacian. K0 and K1 are modified Bessel functions of the second kind, and γ = 0.5772 is Euler's constant.

The energy per volume is

w = ½ μ (e_i e_i + l² ∂_k e_i ∂_k e_i).

The Burgers vector is spread over the plane with a density α = ∂_x e_y − ∂_y e_x. The model fixes this density by

α − l²Δα = b δ(x)δ(y), with α → 0 far away.

Problem 1. Equilibrium

Find the equilibrium condition for a fixed density α.

Solution. A change of displacement δu changes e_i by ∂_i δu and leaves α unchanged. Let δu vanish outside a bounded region. The energy per length then changes by

δW = ∫ (σ_i ∂_i δu + l² ∂_k σ_i ∂_k ∂_i δu) dA = −∫ δu ∂_i(σ_i − l²Δσ_i) dA,

after integration by parts. Since δu is arbitrary,

∂_i(σ_i − l²Δσ_i) = 0.

With d = ∂_i e_i this reads d = l²Δd. Let d tend to zero far away. At a positive maximum Δd ≤ 0, which contradicts d = l²Δd > 0; a negative minimum is excluded in the same way. Hence d = 0, and e is free of divergence.

Problem 2. The spread Burgers vector

Find α and the part b(r) of the Burgers vector inside radius r.

Solution. For r > 0 the equation is α'' + α'/r − α/l² = 0, whose decaying solution is α = A K0(r/l). Integrating the full equation over a small disc gives −2πr l² α'(r) → b as r → 0. Since K0' = −K1 and x K1(x) → 1 as x → 0, the left side tends to 2πl²A. Therefore

α = b K0(r/l) / (2πl²).

The identity d(xK1)/dx = −xK0 then gives

b(r) = 2π ∫₀^r α r' dr' = b [1 − (r/l) K1(r/l)].

This tends to b for r ≫ l, as the circuit condition requires.

Problem 3. The stress

Find the stress, its behaviour at the line, and the combination σ − l²Δσ.

Solution. The field e has zero divergence and curl α. Two such fields differ by one whose components are harmonic and vanish at infinity, so the difference is zero by Liouville's theorem. An azimuthal field e_φ(r) has no divergence, and Stokes' theorem gives 2πr e_φ = b(r). The stress is therefore

σ_φz = (μb / 2πr) [1 − (r/l) K1(r/l)].

Put x = r/l and write σ_φz = (μb / 2πl) g(x), with g(x) = 1/x − K1(x). The small-argument expansion of K1 gives

g(x) ≈ (x/2) [ln(2/x) + ½ − γ] for x ≪ 1,

so the stress vanishes at the line. For x ≫ 1, K1 decays exponentially and the classical stress μb/(2πr) is recovered.

On an azimuthal vector field the Laplacian acts as g'' + g'/x − g/x², in units of 1/l². It gives 0 for 1/x and K1 for K1. Hence

σ_φz − l²(Δσ)_φz = μb/(2πr).

The Helmholtz operator 1 − l²Δ, applied to the stress of the gradient model, gives the classical singular stress.

Problem 4. The peak

Show that the stress has a single maximum, and find its place and height.

Solution. With K1' = −K0 − K1/x,

g'(x) = [h(x) − 1]/x², where h(x) = x²K0(x) + xK1(x).

The function h starts at 1 for x → 0 and tends to 0 for x → ∞. Its slope is h' = x(K0 − xK1). For x ≤ 1 the bracket falls steadily, because its derivative is xK0 − K1 and K1 > K0. It starts at +∞ and is negative at x = 1. For x ≥ 1 it stays negative, again because K1 > K0. So h first rises above 1 and then falls to 0, crossing 1 once. There g' changes from positive to negative, which makes the crossing the single maximum of g:

x_m² K0(x_m) + x_m K1(x_m) = 1, x_m = 1.11.

Inserting this condition in g gives the height g(x_m) = x_m K0(x_m) = 0.399. Thus

σ_max = 0.399 μb/(2πl) at r = 1.11 l.

Problem 5. The energy per length

Find the energy W stored per length inside a cylinder of radius R ≫ l.

Solution. For an azimuthal field, ∂_k e_i ∂_k e_i = (e_φ')² + e_φ²/r². With X = R/l,

W = (μb²/4π) ∫₀^X x [g² + g'² + g²/x²] dx.

Integrate the term x g'² by parts. The lower boundary term vanishes because g behaves as x ln(1/x) there. The remaining integrand is x g times (g − g'' − g'/x + g/x²), and Problem 3 shows that this bracket equals 1/x. So

W = (μb²/4π) { ∫₀^X [1/x − K1(x)] dx + X g(X) g'(X) }.

The antiderivative is ln x + K0(x), which tends to ln 2 − γ as x → 0. This gives

W = (μb²/4π) [ln(R/2l) + γ + K0(R/l) + X g(X) g'(X)].

For R ≫ l the last term approaches −l²/R², and K0(R/l) decays exponentially. Both vanish in the limit, leaving

W = (μb²/4π) [ln(R/2l) + γ].

The same energy follows from the classical formula (μb²/4π) ln(R/r₀) with inner cut-off r₀ = 2l e^(−γ) = 1.12 l. In the gradient model this radius is a result, and no core has to be cut out.

Problem 6. A shear modulus for silicon

Let the line and the Burgers vector lie along [110] of a cubic crystal. Find the isotropic modulus μ that gives the same logarithmic energy in classical elasticity, and evaluate it for silicon.

Solution. Take x along [1, −1, 0] and y along [001]. In the cube axes, e_x produces the normal strains ε₁₁ = e_x/2 and ε₂₂ = −e_x/2, while e_y produces the engineering shears 2ε₁₃ = 2ε₂₃ = e_y/√2. The cubic energy density becomes

w = ½ C′ e_x² + ½ C44 e_y², with C′ = (C11 − C12)/2.

Now stretch the plane: X = p x and Y = y/p, with p = (C44/C′)^(1/4). Areas are preserved, and so is the displacement jump b. Outside the line e is the gradient of the displacement u, so

w = ½ μ [(∂u/∂X)² + (∂u/∂Y)²], μ = √(C44 C′).

This is an isotropic problem, with energy (μb²/4π) ln(R₂/R₁) between two circles of the stretched plane.

The compiled values for silicon (listed by Oses 2018, temperature not stated) are C11 = 165.64 GPa, C12 = 63.94 GPa and C44 = 79.51 GPa. They give C′ = 50.9 GPa and μ = 63.6 GPa.

Problem 7. The screw dislocation in silicon

Apply the isotropic gradient model with this μ. Assumed parameters are b = 0.4 nm, l = 0.2 nm and R = 1000 nm. Find the peak stress, its position and the energy per length. What changes if l is doubled?

Solution. The ratio R/l = 5000 meets the condition R ≫ l. Problem 4 places the peak at

r = x_m l = 0.223 nm,

with height

σ_max = 8.08 GPa.

The elastic shear strain there is σ_max/μ = 0.127, and the linear law is used at this strain by premise.

The energy prefactor is μb²/(4π) = 5.05 eV/nm. Problem 5 then gives

W = 42.5 eV/nm.

Doubling l at fixed μ, b and R moves the peak to twice the radius and halves its height, to 4.04 GPa. The energy falls by (μb²/4π) ln 2 = 3.50 eV/nm. The peak stress thus scales as 1/l, while the energy depends on l through a logarithm.

These numbers belong to the model: the elastic constants are silicon's, while b, l and R are assumed.